# Sampling the microcanonical Kepler ensemble through orbital elements: a numerical check

```python
# Microcanonical Kepler ensemble versus hydrogen 1s, Hartree atomic units.
# H = p^2/2 - 1/r, E = -1/(2a), a = n^2. Result under test: drawing ecc^2, mean
# anomaly M, node, periapsis argument and cos(inclination) uniformly, and solving
# u - ecc sin u = M (u = eccentric anomaly), samples delta(H-E) d3r d3p.
# For a = 1: Pc(r) = (2/pi) r sqrt(r(2-r)) on [0,2]; 1s: Pq(r) = 4 r^2 exp(-2r).
# They cross three times; both momentum densities are (32/pi) p^2/(1+p^2)^4.
# Fc, Fq, Fp are cumulative distributions; gamma is the angle between r and p.
import numpy as np, mpmath as mp, sympy as sp
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import beta, gamma, gammaln, eval_genlaguerre
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants as pc
pi = np.pi
mp.mp.dps = 30
bohr_pm = pc['Bohr radius'][0]*1e12
hartree_eV = pc['Hartree energy in eV'][0]

Pc = lambda r: 2/pi*r*np.sqrt(np.clip(r*(2-r), 0, None))
Pq = lambda r: 4*r*r*np.exp(-2*r)
Pp = lambda p: 32/pi*p*p/(1+p*p)**4
Fq = lambda r: 1-np.exp(-2*r)*(1+2*r+2*r*r)
def Fc(r):
    c = np.arccos(np.clip(1-r, -1, 1))
    return (c-np.sin(2*c)/2-2*np.sin(c)**3/3)/pi
def Fp(p):
    t = np.arctan(p)
    return (2*t+np.sin(2*t)/2-np.sin(4*t)/2-np.sin(6*t)/6)/pi

def solve_kepler(M, ecc, tol=1e-14):
    M = np.atleast_1d(np.asarray(M, float)); ecc = np.atleast_1d(np.asarray(ecc, float))
    upper = M > pi
    m = np.where(upper, 2*pi-M, M)
    u = np.minimum(m+ecc, pi)
    act = np.arange(m.size); lowest = 0.0; steps = 0
    while True:
        f = u[act]-ecc[act]*np.sin(u[act])-m[act]
        lowest = min(lowest, f.min())
        keep = np.abs(f) > tol
        act, f = act[keep], f[keep]
        if act.size == 0:
            break
        u[act] -= f/(1-ecc[act]*np.cos(u[act]))
        steps += 1
        assert steps < 80
    assert lowest >= -tol   # iterates never pass below the root (rounding aside)
    return np.where(upper, 2*pi-u, u), steps

def state(u, ecc, node, cosi, arg, a=1.0):
    b = np.sqrt(1-ecc**2); d = np.sqrt(a)*(1-ecc*np.cos(u)); sini = np.sqrt(1-cosi**2)
    cn, sn, ca, sa = np.cos(node), np.sin(node), np.cos(arg), np.sin(arg)
    P = np.array([cn*ca-sn*sa*cosi, sn*ca+cn*sa*cosi, sa*sini])
    Q = np.array([-cn*sa-sn*ca*cosi, -sn*sa+cn*ca*cosi, ca*sini])
    return (a*(np.cos(u)-ecc)*P+a*b*np.sin(u)*Q, (-np.sin(u)*P+b*np.cos(u)*Q)/d)

# 1s state solves the radial equation at E = -1/2
x = sp.symbols('x', positive=True); w = 2*x*sp.exp(-x)
assert sp.simplify(-sp.diff(w, x, 2)/2-w/x+w/2) == 0

# Definition: E-derivative of the volume of {H < E}, cut at r < R or p < P
vol_r = lambda E, R: 16*mp.pi**2/3*mp.quad(
    lambda r: mp.sqrt(r)*max(mp.mpf(0), 2*(1+E*r))**1.5, [0, min(R, -1/E)])
vol_p = lambda E, P: 16*mp.pi**2/3*mp.quad(lambda p: p*p/(p*p/2-E)**3, [0, P])
h = mp.mpf('1e-7')
dE = lambda f, E, c: float((f(E+h, c)-f(E-h, c))/(2*h))
for n in (2, 1):
    shell = dE(vol_r, -mp.mpf(1)/(2*n*n), mp.inf)
    assert abs(shell/(8*pi**3*n**5)-1) < 1e-8
for R in (0.02, 0.5, 1.0, 1.5, 1.9):
    assert abs(dE(vol_r, mp.mpf(-0.5), mp.mpf(R))/shell/Fc(R)-1) < 1e-7
    assert abs(quad(Pc, 0, R, epsabs=1e-13)[0]-Fc(R)) < 1e-9
    assert abs(quad(Pq, 0, R)[0]-Fq(R)) < 1e-12
    over_ecc2 = quad(lambda e2: R/pi, (1-R)**2, 1, weight='alg', wvar=(-0.5, 0))[0]
    assert abs(over_ecc2-Pc(R)) < 1e-10
for P in (0.3, 1.0, 3.0):
    assert abs(dE(vol_p, mp.mpf(-0.5), mp.mpf(P))/shell-Fp(P)) < 1e-8
    assert abs(quad(Pp, 0, P)[0]-Fp(P)) < 1e-11
    phi = np.sqrt(2/pi)*quad(lambda r: 2*r*np.exp(-r), 0, 60, weight='sin', wvar=P)[0]/P
    assert abs(P*P*phi*phi-Pp(P)) < 1e-9

# Law of (ecc^2, M) from the measure r^2 p dr dcos(gamma), via the Runge-Lenz vector
g, gw = np.polynomial.legendre.leggauss(80)
chi = (g+1)*pi/2
rr = (1-np.cos(chi))[:, None]; mu = g[None, :]; pp = np.sqrt(2/rr-1)
W = (gw*np.sin(chi))[:, None]*rr**2*pp*gw[None, :]; W = W/W.sum()
s = rr*pp*mu
e2 = (rr*pp**2-pp*mu*s-1)**2+(pp*np.sqrt(1-mu**2)*s)**2
assert np.abs(e2-((1-rr)**2+s**2)).max() < 1e-10
phase = ((1-rr)+1j*s)*np.exp(-1j*s)       # ecc * exp(i M)
for k in range(5):
    assert abs((W*e2**k).sum()-1/(k+1)) < 1e-11
    for m in (1, 2, 3):
        assert abs((W*e2**k*phase**m).sum()) < 1e-11

# Kepler solver against Brent, equations of motion, and the rotation matrix
for e, M in ((0.0, 1.0), (0.5, 3.1), (0.99, 0.01), (0.999999, 1e-6), (0.9, 6.0)):
    ub = brentq(lambda u: u-e*np.sin(u)-M, 0, 2*pi, xtol=1e-15)
    assert abs(solve_kepler(M, e)[0][0]-ub) < 1e-9
rhs = lambda t, y: np.r_[y[3:], -y[:3]/np.linalg.norm(y[:3])**3]
for e, M, a in ((0.3, 2.0, 1.0), (0.9, 4.5, 1.0), (0.8, 1.0, 9.0)):
    start = np.r_[state(0.0, e, 0.5, 0.6, 2.0, a)]
    end = solve_ivp(rhs, [0, M*a**1.5], start, method='DOP853', rtol=1e-12, atol=1e-13).y[:, -1]
    assert np.abs(end-np.r_[state(solve_kepler(M, e)[0][0], e, 0.5, 0.6, 2.0, a)]).max() < 1e-7
Rm = Rotation.from_euler('ZXZ', [0.5, np.arccos(0.6), 2.0]).as_matrix()
assert np.allclose(state(0.7, 0.0, 0.5, 0.6, 2.0)[0], Rm@[np.cos(0.7), np.sin(0.7), 0], atol=1e-13)
rad = lambda M: 1-0.6*np.cos(solve_kepler(M, 0.6)[0][0])
one_orbit = 2e-5/(rad(1.2+1e-5)-rad(1.2-1e-5))/pi
assert abs(one_orbit-rad(1.2)/pi/np.sqrt(0.36-(1-rad(1.2))**2)) < 1e-7

print(f"E = -0.5 hartree = {-0.5*hartree_eV:.4f} eV; a = 1 bohr = {bohr_pm:.4f} pm")
print(f"shell volume dV/dE (n=1) = {shell:.6f} a.u.; 8 pi^3 = {8*pi**3:.6f}")
e, M, node, cosi, arg = np.sqrt(0.64), 1.0, 0.5, 0.6, 2.0
print(f"draw: ecc^2={e*e:.2f} ecc={e:.2f} M={M} node={node} arg={arg} rad, cos i={cosi}")
u = min(M+e, pi)
for it in range(4):
    f = u-e*np.sin(u)-M
    print(f"Newton {it}: u = {u:.10f} rad, f = {f:.3e}, f' = {1-e*np.cos(u):.8f}")
    u -= f/(1-e*np.cos(u))
assert abs(u-solve_kepler(M, e)[0][0]) < 1e-13
X, V = state(u, e, node, cosi, arg)
X0, V0 = state(u, e, 0.0, 1.0, 0.0)
print(f"in-plane x,y = {X0[0]:.6f} {X0[1]:.6f} bohr; px,py = {V0[0]:.6f} {V0[1]:.6f} a.u.")
print("axis P =", np.round(Rm[:, 0], 6), " axis Q =", np.round(Rm[:, 1], 6))
print("position (bohr) =", np.round(X, 6), f" r = {np.linalg.norm(X):.6f}")
print("momentum (a.u.) =", np.round(V, 6), f" p = {np.linalg.norm(V):.6f}")
print(f"H = {V@V/2-1/np.linalg.norm(X):.10f} hartree, L = {np.linalg.norm(np.cross(X, V)):.6f} hbar")

# Monte Carlo ensemble
N = 10**6
rng = np.random.default_rng(2024)
U = rng.random((5, N))
ecc, Ms, nodes, args = np.sqrt(U[0]), 2*pi*U[1], 2*pi*U[2], 2*pi*U[4]
us, steps = solve_kepler(Ms, ecc)
X, V = state(us, ecc, nodes, 2*U[3]-1, args)
r = np.sqrt((X*X).sum(0)); p = np.sqrt((V*V).sum(0)); cg = (X*V).sum(0)/(r*p)
assert np.abs(p*p/2-1/r+0.5).max() < 1e-9
def ks(c):
    c = np.sort(c); j = np.arange(c.size)
    return np.sqrt(c.size)*max((c-j/c.size).max(), ((j+1)/c.size-c).max())
def mean_is(v, target):
    m, se = v.mean(), v.std()/np.sqrt(v.size)
    assert abs(m-target) < 4.5*se
    return m, se
print(f"N = {N} draws, largest Newton step count = {steps}")
for name, c in (("r vs Fc", Fc(r)), ("p vs Fp", Fp(p)), ("z/r", (X[2]/r+1)/2),
                ("px/p", (V[0]/p+1)/2), ("cos gamma", (cg+1)/2)):
    val = ks(c); assert val < 1.95     # 0.1 % critical value
    print(f"KS sqrt(N) D, {name}: {val:.3f}")
val = ks(Fq(r)); assert val > 50
print(f"KS sqrt(N) D, r vs 1s Fq: {val:.1f}")
mean_is(r*cg*cg, 5/12)
print("sample <L^2> = %.4f +- %.4f hbar^2" % mean_is((np.cross(X.T, V.T)**2).sum(1), 0.5))
print("sample <z^2/r^2> = %.4f +- %.4f" % mean_is((X[2]/r)**2, 1/3))
bad1 = 1-U[0]*np.cos(solve_kepler(Ms, U[0])[0]); bad2 = 1-ecc*np.cos(Ms)
bad3 = state(us, ecc, nodes, np.cos(pi*U[3]), args)[0][2]/r
assert ks(Fc(bad1)) > 20 and ks(Fc(bad2)) > 20 and ks((bad3+1)/2) > 20
print("faulty, uniform ecc: <r> = %.4f +- %.4f bohr" % mean_is(bad1, 7/6))
print("faulty, uniform u: <r> = %.4f +- %.4f bohr" % mean_is(bad2, 1.0))
print("faulty, uniform i: <z^2/r^2> = %.4f +- %.4f" % mean_is(bad3**2, 0.25))

print("r (bohr) | sample, bin 0.02 | Pc | Pq (1/bohr)")
for R in (0.03, 0.3, 0.6, 1.0, 1.5, 1.9, 2.5):
    inside = (np.abs(r-R) < 0.01)
    prob = Fc(R+0.01)-Fc(R-0.01)
    assert abs(inside.mean()-prob) <= 4.5*np.sqrt(prob/N)
    print(f"{R:.2f} | {inside.mean()/0.02:.4f} | {Pc(R):.4f} | {Pq(R):.4f}")

# Crossings, extrema of the ratio, modes, tail, total variation distance
ra, rb = 1-1/np.sqrt(2), 1+1/np.sqrt(2)
cross = lambda t: 4*pi**2*t*np.exp(-4*t)-2+t
roots = [brentq(cross, lo, hi, xtol=1e-14) for lo, hi in ((0, ra), (ra, rb), (rb, 2))]
grid = np.linspace(1e-6, 6, 600001); sg = np.sign(Pc(grid)-Pq(grid))
found = grid[:-1][sg[1:] != sg[:-1]]
assert found.size == 3 and np.abs(found-roots).max() < 2e-5 and sg[0] > 0
argmin = lambda f, lo, hi: minimize_scalar(f, bounds=(lo, hi), method='bounded', options={'xatol': 1e-10}).x
ratio = lambda t: Pq(t)/Pc(t)
assert abs(argmin(lambda t: -ratio(t), 0.01, 1)-ra) < 1e-6 and abs(argmin(ratio, 1, 1.99)-rb) < 1e-6
mc, mq = argmin(lambda t: -Pc(t), 0.1, 2), argmin(lambda t: -Pq(t), 0.1, 2)
assert abs(mc-1.5) < 1e-6 and abs(mq-1) < 1e-6
tail = quad(Pq, 2, np.inf)[0]
assert abs(tail-13*np.exp(-4)) < 1e-10 and r.max() <= 2
D = [Fc(t)-Fq(t) for t in roots]; tv = D[0]-D[1]+D[2]
edges = [0]+roots+[2, 40]
tv_quad = sum(quad(lambda t: abs(Pc(t)-Pq(t))/2, lo, hi)[0] for lo, hi in zip(edges, edges[1:]))
assert abs(tv-tv_quad) < 1e-7
mean_is(((r < roots[0]) | ((r > roots[1]) & (r < roots[2])))*1.0,
        tv+Fq(roots[0])+Fq(roots[2])-Fq(roots[1]))
for j, t in enumerate(roots):
    print(f"r{j+1} = {t:.6f} bohr = {t*bohr_pm:.3f} pm; Fc = {Fc(t):.6f}, Fq = {Fq(t):.6f}")
print(f"Pq/Pc: max {ratio(ra):.4f} at {ra:.4f} bohr, min {ratio(rb):.4f} at {rb:.4f} bohr")
print(f"modes: Pc at {mc:.4f} bohr ({Pc(mc):.4f}), Pq at {mq:.4f} bohr ({Pq(mq):.4f} 1/bohr)")
print(f"edge 2 bohr = {2*bohr_pm:.3f} pm; largest sampled r = {r.max():.5f} bohr")
print(f"1s weight beyond 2 bohr = {tail:.6f}; total variation distance = {tv:.6f}")

# Moments of r, and the same quantity taken through the momentum density
for k in (-2, -1, 1, 2):
    cl = float(mp.quad(lambda t: 2/mp.pi*t**(k+1.5)*mp.sqrt(abs(2-t)), [0, 1, 2]))
    qu = quad(lambda t: 4*t**(k+2)*np.exp(-2*t), 0, np.inf)[0]
    via_p = quad(lambda t: Pp(t)*(2/(1+t*t))**k, 0, np.inf)[0]
    assert abs(cl-2.0**(k+4)/pi*beta(k+2.5, 1.5)) < 1e-9
    assert abs(qu-gamma(k+3)/2.0**(k+1)) < 1e-8 and abs(via_p-cl) < 1e-7
    assert (abs(cl-qu) < 1e-8) == (k < 0)
    txt = "" if k == -2 else ", sample %.4f +- %.4f" % mean_is(r**k, cl)
    print(f"<r^{k}> (bohr^{k}): classical {cl:.5f}, 1s {qu:.5f}, via p {via_p:.5f}{txt}")
    if k == 1:
        print(f"<r>: classical {cl*bohr_pm:.3f} pm, 1s {qu*bohr_pm:.3f} pm")

# Equal mixture of the n^2 states of a shell
g, gw = np.polynomial.legendre.leggauss(400)
last = 1.0
for n in (1, 2, 5, 10, 20):
    lim = ((0, 2*n*n), (2*n*n, 8*n*n+40))
    t = np.r_[tuple((g+1)*(b-a)/2+a for a, b in lim)]
    wt = np.r_[tuple(gw*(b-a)/2 for a, b in lim)]
    rho = 2*t/n; dens = np.zeros_like(t)
    for l in range(n):
        ln = 3*np.log(2/n)+gammaln(n-l)-np.log(2*n)-gammaln(n+l+1)
        u2 = (t*np.exp(ln/2+l*np.log(rho)-rho/2)*eval_genlaguerre(n-l-1, 2*l+1, rho))**2
        assert abs(wt@u2-1) < 1e-9 and abs(wt@(u2/t)*n*n-1) < 1e-9
        assert abs(wt@(u2*t)/((3*n*n-l*(l+1))/2)-1) < 1e-9
        dens += (2*l+1)/n**2*u2
    mean, out = wt@(dens*t)/n**2, (wt*dens)[400:].sum()
    assert abs(mean-(1.25+0.25/n**2)) < 1e-9 and out < last
    if n == 1:
        assert abs(out-tail) < 1e-9
    last = out
    print(f"shell n={n}: <r>/n^2 = {mean:.6f} bohr, weight beyond 2n^2 = {out:.5f}")
print("all assertions hold")
```

It prints:

```
E = -0.5 hartree = -13.6057 eV; a = 1 bohr = 52.9177 pm
shell volume dV/dE (n=1) = 248.050213 a.u.; 8 pi^3 = 248.050213
draw: ecc^2=0.64 ecc=0.80 M=1.0 node=0.5 arg=2.0 rad, cos i=0.6
Newton 0: u = 1.8000000000 rad, f = 2.092e-02, f' = 1.18176168
Newton 1: u = 1.7822960113 rad, f = 1.223e-04, f' = 1.16794112
Newton 2: u = 1.7821913326 rad, f = 4.285e-09, f' = 1.16785924
Newton 3: u = 1.7821913289 rad, f = 0.000e+00, f' = 1.16785924
in-plane x,y = -1.009824 0.586643 bohr; px,py = -0.837206 -0.107799 a.u.
axis P = [-0.626767  0.279279  0.727438]  axis Q = [-0.678277 -0.655062 -0.332917]
position (bohr) = [ 0.235018 -0.66631  -0.929888]  r = 1.167859
momentum (a.u.) = [ 0.597851 -0.163199 -0.573127]  p = 0.844118
H = -0.5000000000 hartree, L = 0.600000 hbar
N = 1000000 draws, largest Newton step count = 10
KS sqrt(N) D, r vs Fc: 1.443
KS sqrt(N) D, p vs Fp: 1.443
KS sqrt(N) D, z/r: 0.928
KS sqrt(N) D, px/p: 1.306
KS sqrt(N) D, cos gamma: 0.551
KS sqrt(N) D, r vs 1s Fq: 240.9
sample <L^2> = 0.5001 +- 0.0003 hbar^2
sample <z^2/r^2> = 0.3332 +- 0.0003
faulty, uniform ecc: <r> = 1.1671 +- 0.0004 bohr
faulty, uniform u: <r> = 1.0008 +- 0.0005 bohr
faulty, uniform i: <z^2/r^2> = 0.2498 +- 0.0003
r (bohr) | sample, bin 0.02 | Pc | Pq (1/bohr)
0.03 | 0.0050 | 0.0046 | 0.0034
0.30 | 0.1346 | 0.1364 | 0.1976
0.60 | 0.3471 | 0.3501 | 0.4337
1.00 | 0.6405 | 0.6366 | 0.5413
1.50 | 0.8415 | 0.8270 | 0.4481
1.90 | 0.5305 | 0.5272 | 0.3230
2.50 | 0.0000 | 0.0000 | 0.1684
r1 = 0.063162 bohr = 3.342 pm; Fc = 0.000357, Fq = 0.000306
r2 = 0.836393 bohr = 44.260 pm; Fc = 0.192568, Fq = 0.235611
r3 = 1.970651 bohr = 104.282 pm; Fc = 0.994044, Fq = 0.753169
Pq/Pc: max 1.4488 at 0.2929 bohr, min 0.4991 at 1.7071 bohr
modes: Pc at 1.5000 bohr (0.8270), Pq at 1.0000 bohr (0.5413 1/bohr)
edge 2 bohr = 105.835 pm; largest sampled r = 1.99999 bohr
1s weight beyond 2 bohr = 0.238103; total variation distance = 0.283969
<r^-2> (bohr^-2): classical 2.00000, 1s 2.00000, via p 2.00000
<r^-1> (bohr^-1): classical 1.00000, 1s 1.00000, via p 1.00000, sample 0.9994 +- 0.0010
<r^1> (bohr^1): classical 1.25000, 1s 1.50000, via p 1.25000, sample 1.2507 +- 0.0004
<r>: classical 66.147 pm, 1s 79.377 pm
<r^2> (bohr^2): classical 1.75000, 1s 3.00000, via p 1.75000, sample 1.7515 +- 0.0010
shell n=1: <r>/n^2 = 1.500000 bohr, weight beyond 2n^2 = 0.23810
shell n=2: <r>/n^2 = 1.312500 bohr, weight beyond 2n^2 = 0.12110
shell n=5: <r>/n^2 = 1.260000 bohr, weight beyond 2n^2 = 0.04885
shell n=10: <r>/n^2 = 1.252500 bohr, weight beyond 2n^2 = 0.02447
shell n=20: <r>/n^2 = 1.250625 bohr, weight beyond 2n^2 = 0.01225
all assertions hold
```
